# Dead Space and Excess Noise in Thin Avalanche Photodiodes

Consider a layer of width $w$ in which only electrons can ionize. One electron enters at $x=0$, and each ionization adds one electron (the hole leaves without effect). Let $N$ be the number of electrons that reach $x=w$. The gain is $M=\langle N\rangle$ and the excess noise factor is $F=\langle N^2\rangle/\langle N\rangle^2$, which equals 1 when every injected electron gives the same $N$.

Suppose first that each electron ionizes after travelling precisely a distance $L$, and then again after each further $L$. If $w$ lies between $3L$ and $4L$, every injected electron gives $N=8$. There is gain, but $F=1$.

Now suppose that ionization has no memory: each electron ionizes with probability $a\,dx$ in every $dx$, whatever its past. The mean distance is $L=1/a$. In $dx$ the number $N$ becomes $N+1$ with probability $aN\,dx$, and $(N+1)^2-N^2=2N+1$, so

$$\frac{d\langle N\rangle}{dx}=a\langle N\rangle,\qquad \frac{d\langle N^2\rangle}{dx}=2a\langle N^2\rangle+a\langle N\rangle .$$

With $N=1$ at the start, $M=e^{ax}$ and $\langle N^2\rangle=2M^2-M$. Hence $F=2-1/M$. An early chance ionization is copied by all later ones, and so is an early delay.

The two cases differ in the regularity of the ionization distances. A real carrier lies between them, and thinning the layer at fixed gain can move it towards the regular case.

## Dead space against mean distance

A carrier starting with little energy must first gain a threshold energy $\varepsilon$ from the field $E$. Without energy losses this takes the dead space

$$d=\frac{\varepsilon}{qE}.$$

The model has a hard threshold: no ionization before $d$, and a constant rate $a$ per unit length after it. Both carriers restart from zero energy after an ionization. The field is uniform and carriers act independently. The probability density of the ionization distance is

$$h(x)=0\ (x<d),\qquad h(x)=a\,e^{-a(x-d)}\ (x>d).$$

The distance is $d$ plus an exponentially distributed part with mean $1/a$ and standard deviation $1/a$. Adding the constant $d$ shifts the mean but not the spread, so

$$L=d+\frac1a,\qquad \frac{\text{standard deviation}}{L}=\frac{1/a}{L}=1-r,\qquad r=\frac dL .$$

The ratio $r$ of dead space to mean distance thus measures regularity: $r=0$ is the memoryless case and $r\to1$ the clockwork one.

For electrons alone, the effect on the noise can be found in closed form at high gain. Let $m(w)$ and $m_2(w)$ be the first two moments of $N$. Either the first electron crosses without ionizing, with probability $S(w)$, or it ionizes at $x$ and leaves two independent electrons with a width $w-x$ ahead. Since $\langle(N_1+N_2)^2\rangle=2m_2+2m^2$,

$$m(w)=S(w)+2\int_0^w h(x)\,m(w-x)\,dx,$$
$$m_2(w)=S(w)+\int_0^w h(x)\left[2m_2(w-x)+2m(w-x)^2\right]dx .$$

For wide layers $S\to0$, and the growing solutions are $m\simeq Ce^{sw}$ and $m_2\simeq De^{2sw}$. Define $\hat h(\sigma)=\int_0^\infty h\,e^{-\sigma x}dx=a\,e^{-\sigma d}/(a+\sigma)$. Substitution gives $1=2\hat h(s)$ and $D=2\hat h(2s)(D+C^2)$, so

$$F=\frac{D}{C^2}=\frac{2\hat h(2s)}{1-2\hat h(2s)} .$$

Set $p=e^{-sd}$. The growth condition $2ap=a+s$ gives $s=a(2p-1)$. Because $sd=-\ln p$, it follows that $ad=-\ln p/(2p-1)$. Also $\hat h(2s)=ap^2/(a+2s)=p^2/(4p-1)$. With $r=ad/(1+ad)$,

$$F=\frac{2p^2}{4p-1-2p^2},\qquad r=\frac{-\ln p}{2p-1-\ln p}.$$

As $p$ falls from 1 to $1/2$, $ad$ rises from 0 to infinity and $r$ from 0 to 1. Meanwhile $p^2/(4p-1)$ falls, since its derivative is $2p(2p-1)/(4p-1)^2>0$. So $F$ falls steadily with $r$, from 2 to 1. Near $p=1-\eta$ with small $\eta$, $r\simeq\eta$, the numerator is $2-4\eta$ and the denominator is 1 to first order, giving

$$F\simeq2-4r .$$

At $r=0.1$, 0.3 and 0.5 the closed form gives 1.69, 1.36 and 1.17. Numerical solutions of the integral equations at gains of 770 to 920 agree within 0.01.

Regularity has a price in width. The growth per mean distance is $sL=sd+s/a=-\ln p+2p-1$, which falls from 1 at $r=0$ to $\ln2$ as $r\to1$. A regular chain therefore needs a somewhat larger $w/L$ for the same high gain.

## Why thinning at fixed gain raises the ratio

Making a layer thin is not enough. If $w$, $d$ and $L$ are all multiplied by one factor, rescaling $x$ by that factor restores the same equations, and $M$ and $F$ are unchanged. What matters is that $d$ and $L$ respond differently to the field.

Take the usual form $a=A\exp[-(E_c/E)^\mu]$. Then $\ln a$ has the logarithmic derivative $\mu(E_c/E)^\mu$, while $d\propto1/E$ contributes $-1$:

$$\frac{d\ln(ad)}{d\ln E}=\mu\left(\frac{E_c}{E}\right)^{\mu}-1 .$$

Since $r=1/[1+1/(ad)]$ increases with $ad$, it rises with field as long as $E<E_c\,\mu^{1/\mu}$. Above that field the ionization rate grows more slowly than in proportion to $E$, so $d$ shrinks faster than $L$, and the argument reverses.

Fixed gain connects field to width. A moderate gain requires a number of mean distances $w/L$ of order one, so a much thinner layer needs a much smaller $L$ and hence a higher field. The voltage across the layer is $V=Ew$, and

$$r=\frac dw\,\frac wL=\frac{\varepsilon}{qV}\,\frac wL .$$

The first factor is the share of the potential drop that one carrier needs to reach threshold. Does $V$ fall when the layer is thinned? Differentiating $L=d+1/a$ gives

$$\frac{d\ln L}{d\ln E}=-\left[r+(1-r)\,\mu\left(\frac{E_c}{E}\right)^\mu\right].$$

If $w/L$ is held constant, $V\propto EL$. The bracket exceeds 1 under the same condition $\mu(E_c/E)^\mu>1$, so $V$ then falls although $E$ rises. Each carrier has fewer threshold energies available on its way across, and a larger part of its path between ionizations is fixed in advance.

## Holes that ionize too

Holes travel back towards the entrance, and one that ionizes on the way starts a new electron chain with more of the layer ahead of it than where the hole was created. This feedback is a second source of noise, and the field changes it as well.

Let $A(x)$ and $B(x)$ be the numbers of ionizations descended from an electron or a hole starting at $x$, with means $a_1,b_1$ and second moments $a_2,b_2$. An electron that ionizes at $\xi$ leaves two electrons and one hole, so $A=1+A'+A''+B$, all taken at $\xi$ and independent. A hole gives $B=1+A+B'+B''$. Averaging over the path densities $h_e,h_h$,

$$a_1(x)=\int_x^w h_e(\xi-x)\,[1+2a_1+b_1]\,d\xi,\qquad b_1(x)=\int_0^x h_h(x-\xi)\,[1+a_1+2b_1]\,d\xi .$$

Squaring before averaging replaces the brackets by

$$[2a_2+b_2+1+4a_1+2b_1+2a_1^2+4a_1b_1],\qquad[a_2+2b_2+1+2a_1+4b_1+2b_1^2+4a_1b_1].$$

For electron injection $N=1+A(0)$, so $M=1+a_1(0)$ and $FM^2=1+2a_1(0)+a_2(0)$. This holds below breakdown, where the moments are finite.

The limit without dead space can be solved. Let the rates be $\alpha$ for electrons and $\beta=k\alpha$ for holes, with $k\ne1$, and let $g=1+a_1+b_1$. Differentiating the exponential integrals gives $a_1'=-\alpha g$ and $b_1'=\beta g$. Thus $g=Me^{-\delta x}$ with $\delta=\alpha-\beta$, because $b_1(0)=0$. Integrating $a_1'$ from 0 to $w$, where $a_1(w)=0$, yields

$$M-1=M\,\frac{1-Q}{1-k},\qquad Q=e^{-\delta w}=k+\frac{1-k}{M}.$$

Let $v_a=a_2-a_1^2$, $v_b=b_2-b_1^2$ and $v=v_a+v_b$. The same differentiation, with the squares of the means subtracted, gives $v_a'=-\alpha(v+g^2)$ and $v_b'=\beta(v+g^2)$. Their sum is $v'=-\delta(v+g^2)$, so with $v_0=v(0)=v_a(0)$,

$$v+g^2=(v_0-M^2)e^{-\delta x}+2M^2e^{-2\delta x}.$$

Since $v_a(w)=0$, $v_0=\alpha\int_0^w(v+g^2)dx$. Using $\alpha/\delta=1/(1-k)$ and $(1-Q)/(1-k)=1-1/M$,

$$v_0=\left(1-\frac1M\right)\left[v_0-M^2+M^2(1+Q)\right],$$

hence $v_0=M^2(M-1)Q$, and $F=1+v_0/M^2$ becomes

$$F=1+(M-1)Q=kM+(1-k)\left(2-\frac1M\right).$$

The case $k=1$ follows by continuity. At fixed gain, $\partial F/\partial k=(M-1)^2/M>0$. If a higher field raises the hole rate relative to the electron rate, it therefore adds noise, and this competes with the dead space.

To isolate $r$, hold $M=10$ and $L_e/L_h=0.4$, give both carriers the same $r$, and adjust only the width to keep the gain. For $r=0$, 0.2 and 0.4 the integral equations give $F=5.14$, 3.12 and 2.37. The required $w/L_e$ rises from 1.29 to 1.77 and 2.12. For electrons alone at the same gain, $F$ goes from 1.90 to 1.45 and 1.23. The fall in $F$ is thus larger with holes, although the excess $F-1$ shrinks to 33% of its starting value with holes and to 26% without.

## Four layers at a gain of ten

The example uses rough, rounded values in the regime of Al$_{0.48}$In$_{0.52}$As, a multiplication material for telecom photodiodes. For electrons, $\varepsilon=3.2$ eV, $A=4\times10^6$ cm$^{-1}$, $E_c=2.1$ MV/cm and $\mu=1.2$. For holes they are 3.5 eV, $2\times10^6$ cm$^{-1}$, 2.8 MV/cm and 1.05. The thresholds are effective values for the hard-threshold model.

At 100 nm, a gain of 10 needs $E=1.113$ MV/cm, or 0.1113 V/nm. The electron dead space is $3.2/0.1113=28.8$ nm. The rate is $4\times10^6\exp[-(2.1/1.113)^{1.2}]\simeq4.7\times10^5$ cm$^{-1}$, so $1/a\simeq21$ nm and $L=50$ nm. This gives $r=0.57$. Each layer below is biased separately to $M=10$; the last column is explained after the table.

| $w$ (nm) | $V$ (V) | electron $r$ | $F$ | $F$, no dead space |
|---|---|---|---|---|
| 1000 | 51.3 | 0.10 | 3.78 | 4.49 |
| 400 | 25.1 | 0.22 | 3.29 | 4.59 |
| 200 | 15.8 | 0.39 | 2.90 | 4.85 |
| 100 | 11.1 | 0.57 | 2.66 | 5.36 |

From the thickest to the thinnest layer, the electron dead space falls from 62 to 29 nm, but the mean distance falls from 630 to 50 nm. In the voltage form, $\varepsilon/qV$ rises by $51.3/11.1=4.6$ and $w/L$ by $2.00/1.59=1.26$. Their product is the 5.8-fold rise of $r$. The field stays below 2.44 MV/cm, where the electron ratio would stop rising. The noise factor falls by 30%.

The last column keeps each mean distance $L(E)$ but makes the ionization memoryless, and readjusts the field to $M=10$. Now thinning raises the noise, because $k=L_e/L_h$ rises from 0.32 to 0.43. With $k=0.427$ the local formula gives $4.27+0.573\times1.9=5.36$, as in the last row. This rise in $k$ comes from the dead spaces retained in $L$: they are nearly equal for the two carriers and become a larger share of both distances. The ratio of the rates after the dead space, at the biases of this column, barely changes, from 0.30 to 0.29. The column is thus a comparison at the same $L(E)$, not a forecast for a material without thresholds.

A direct simulation of 100,000 injected electrons in the 100 nm layer gave $M=10.03$ and $F=2.68$, consistent within its sampling error with the integral equations.

## When thinning makes the noise worse

Keep the electron law and both thresholds, but replace the hole rate by an invented law in which the hole-to-electron rate ratio is $(E/0.8\ \text{MV/cm})^8$. At $M=10$ the 1000 nm layer has a rate ratio of 0.05 and $F=1.96$. The 100 nm layer has a ratio of 2.7 and $F=4.11$. The dead space is still there, but for electron injection the increased hole feedback outweighs it. A design rule must therefore name its conditions: fixed gain, a field below the turning point of $r$, and a hole-to-electron ratio that does not rise too steeply.

Low multiplication noise is also not the same as low receiver noise. Tunnelling across the gap supplies its own carriers. For a two-band barrier of gap $G$ and band mass $m_b$, the decay constant at energy $u$ from midgap and transverse wave number $k_\perp$ satisfies

$$\kappa^2=\frac{2m_b}{\hbar^2G}\left(\frac{G_\perp^2}{4}-u^2\right),\qquad G_\perp^2=G^2+\frac{2G\hbar^2k_\perp^2}{m_b}.$$

Along the field $dx=du/(qE)$, and $\int\sqrt{G_\perp^2/4-u^2}\,du=\pi G_\perp^2/8$ between the turning points. The tunnelling probability is then $e^{-2\int\kappa\,dx}=e^{-b-ck_\perp^2}$, with

$$b=\frac{\pi\sqrt{2m_b}\,G^{3/2}}{4\hbar qE},\qquad c=\frac{\pi\hbar\sqrt G}{\sqrt{2m_b}\,qE}.$$

The transverse integral $\int d^2k_\perp\,e^{-ck_\perp^2}/(2\pi)^2$ is $1/(4\pi c)$. Multiplying by $q/(\pi\hbar)$, which includes spin, and by the energy range $qV-G$ gives

$$J=\frac{\sqrt{2m_b}\,q^2E\,(qV-G)}{4\pi^3\hbar^2\sqrt G}\,e^{-b}.$$

With a rough gap of 1.45 eV, a mass of $0.07\,m_e$ and a diameter of 30 µm, the current before multiplication is about 0.7 pA at 1000 nm, 0.3 nA at 400 nm, 0.1 µA at 200 nm and 90 µA at 100 nm. Because $b$ stands in an exponent, these are orders of magnitude. Before multiplication, tunnelling is about a tenth of a primary photocurrent of 1 µA at 200 nm and dominates at 100 nm. Its pairs start inside the layer and are multiplied by about 5 rather than 10, so its share of the output at 200 nm is nearer 6%. These figures are sensitive: at the same field, a mass of $0.06\,m_e$ raises the 200 nm current fivefold, while thresholds of 2.15 and 2.3 eV with the same rates lower the field at 100 nm to 0.98 MV/cm and the current there to about 8 µA. In this estimate the layer with the lowest $F$ of the four would be a poor detector.

Measured noise in submicrometre AlInAs layers does fall as the layer is made thinner, in the direction of the model, but the values here are not a fit to any device. The field of 1.1 MV/cm in the thinnest layer is high for this material, as the tunnelling shows. Real thresholds are soft: smearing each dead space by 20% at unchanged field in that layer gives $M=10.8$ and $F\simeq2.8$. Most of that rise comes with the gain: readjusted to $M=10$, the smeared model gives $F=2.67$ against 2.66. A symmetric smear is only a crude stand-in for a soft threshold. Real contacts are not abrupt either. With doping of $5\times10^{18}$ cm$^{-3}$ and relative permittivity 12.5, the field extends about 15 nm into each one, which is appreciable beside 100 nm. A background doping of $10^{15}$ cm$^{-3}$ changes the field by 2.8% across 1000 nm and 0.1% across 100 nm. The thermal energy $\tfrac32k_BT$ at 300 K is 1.2% of the electron threshold. Raising both characteristic fields by 2%, as a stand-in for a warmer lattice, moves the bias of the 100 nm layer from 11.13 to 11.27 V at $M=10$ but leaves $F$ at 2.66. Values with more digits are in the numerical output.

## Computed results

```
Electron-only avalanche, high gain:
 r=0.1: noise closed 1.691, numerical 1.690 at M=920
 r=0.3: noise closed 1.356, numerical 1.355 at M=826
 r=0.5: noise closed 1.175, numerical 1.175 at M=772
M=10, L_e/L_h=0.4, same r for both carriers:
 r=0.0: w/L_e=1.294, noise factor 5.140
 r=0.2: w/L_e=1.773, noise factor 3.124
 r=0.4: w/L_e=2.121, noise factor 2.366
Electron r rises with field up to 2.44 MV/cm
Thresholds e,h: 3.2, 3.5 eV
Rate prefactors e,h: 4.0e+06, 2.0e+06 1/cm
Characteristic fields e,h: 2.1, 2.8 MV/cm
Exponents e,h: 1.2, 1.05
Layers biased to M=10:
 w=1000 nm: field 0.5131 MV/cm, V=51.31 V
  electron d=62.4 nm, L=630.0 nm, r=0.099, w/L=1.587
  hole d=68.2 nm, L=1968.3 nm, r=0.035; rate ratio h/e 0.299
  noise factor 3.783; without dead space 4.489 (k=0.320)
 w=400 nm: field 0.6286 MV/cm, V=25.14 V
  electron d=50.9 nm, L=226.5 nm, r=0.225, w/L=1.766
  hole d=55.7 nm, L=663.0 nm, r=0.084; rate ratio h/e 0.289
  noise factor 3.287; without dead space 4.594 (k=0.333)
 w=200 nm: field 0.7887 MV/cm, V=15.77 V
  electron d=40.6 nm, L=104.3 nm, r=0.389, w/L=1.917
  hole d=44.4 nm, L=264.0 nm, r=0.168; rate ratio h/e 0.290
  noise factor 2.902; without dead space 4.853 (k=0.365)
 w=100 nm: field 1.1130 MV/cm, V=11.13 V
  electron d=28.8 nm, L=50.0 nm, r=0.574, w/L=1.998
  hole d=31.4 nm, L=101.1 nm, r=0.311; rate ratio h/e 0.306
  noise factor 2.656; without dead space 5.360 (k=0.427)
Noise factor 100 nm / 1000 nm: 0.702
Simulation, 100 nm: M=10.03, noise factor 2.68
Model hole law, rate ratio h/e = (field/0.8 MV/cm)^8, M=10:
 w=1000 nm: rate ratio 0.050, noise factor 1.956
 w=100 nm: rate ratio 2.741, noise factor 4.110
Tunnelling inputs: gap 1.45 eV, mass 0.07 m_e, diameter 30 um
 w=1000 nm: tunnelling 1.0e-07 A/cm2, primary current 7.4e-13 A
 w=400 nm: tunnelling 4.7e-05 A/cm2, primary current 3.3e-10 A
 w=200 nm: tunnelling 1.4e-02 A/cm2, primary current 1.0e-07 A
 w=100 nm: tunnelling 1.3e+01 A/cm2, primary current 9.4e-05 A
Dead space smeared 20%, 100 nm: M=10.79, noise factor 2.84
Characteristic fields +2%, 100 nm, M=10: V=11.27 V, noise 2.662
Field tail per contact, 5e18 cm-3, permittivity 12.5: 15.4 nm at w=100 nm
Field drop, 1e15 cm-3 background, w=1000 nm: 2.82 %
Field drop, 1e15 cm-3 background, w=100 nm: 0.13 %
Thermal energy 1.5kT at 300 K: 0.0388 eV, 1.2 % of electron threshold
```
